# Why λv̄/3 underestimates diffusion of heavy precursors in a carrier gas: a program that tests the result

```python
"""
Trace diffusion of heavy molecules (mass M) in a carrier gas (mass m).
Result under test, for elastic hard spheres:
    D_first / D_elementary = (9 pi / 32) (1 + M/m)
D_elementary = (mean free path)(mean speed)/3, both of the trace molecule;
D_first = first-order kinetic theory = 3/(8 n s^2) sqrt(kT/(2 pi mu)),
n = carrier density, s = contact distance, mu = reduced mass.
Model units: kT = 1, m = 1, n pi s^2 = 1; then M equals the mass ratio.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.special import roots_genlaguerre, eval_genlaguerre, gamma, erf

rng = np.random.default_rng(20)


def factor(ratio):
    return 9 * np.pi / 32 * (1 + ratio)


def elementary(ratio):
    """Mean free path times mean speed over three, model units."""
    return np.sqrt(8 / (np.pi * ratio)) / np.sqrt(1 + ratio) / 3


def operator_diffusivity(ratio, order):
    """Invert the hard-sphere collision operator in a polynomial basis."""
    mu = ratio / (1 + ratio)
    a = 1 / (1 + ratio)
    x, wx = roots_genlaguerre(24, 0.5)
    y, wy = roots_genlaguerre(24, 1.0)
    c, wc = np.polynomial.legendre.leggauss(24)
    wx, wc = wx / gamma(1.5), wc / 2
    V = np.sqrt(2 * x / (1 + ratio))[:, None, None]
    g = np.sqrt(2 * y / mu)[None, :, None]
    v2 = V**2 + (a * g)**2 + 2 * a * V * g * c
    along = V + a * g * c
    poly = [eval_genlaguerre(p, 1.5, ratio * v2 / 2) for p in range(order)]
    mean_out = [(along * f) @ wc for f in poly]
    A = np.empty((order, order))
    for p in range(order):
        for q in range(order):
            inner = (v2 * poly[p] * poly[q]) @ wc - mean_out[p] * mean_out[q]
            A[p, q] = wx @ inner @ wy
    A *= np.sqrt(8 / (np.pi * mu))
    rhs = np.zeros(order)
    rhs[0] = 3 / ratio
    return rhs @ np.linalg.solve(A, rhs) / 3


def directions(count):
    e = rng.standard_normal((count, 3))
    return e / np.linalg.norm(e, axis=1)[:, None]


def speed_cap(ratio):
    return 5.5 * np.sqrt(1 + 1 / ratio)


def collide(v, ratio, scramble=False):
    """One candidate collision, accepted with probability g / cap."""
    w = rng.standard_normal(v.shape)
    g = np.linalg.norm(v - w, axis=1)
    hit = rng.random(len(v)) * speed_cap(ratio) < g
    new = (ratio * v + w + g[:, None] * directions(len(v))) / (1 + ratio)
    if scramble:
        new = np.linalg.norm(new, axis=1)[:, None] * directions(len(v))
    return np.where(hit[:, None], new, v), hit


def simulated_diffusivity(ratio, steps, scramble=False, count=150000):
    """Time integral of the velocity correlation function."""
    start = rng.standard_normal((count, 3)) / np.sqrt(ratio)
    v, total = start, start.copy()
    for _ in range(steps):
        v, _hit = collide(v, ratio, scramble)
        total += v
    return np.mean(np.sum(start * total, axis=1)) / (3 * speed_cap(ratio))


def tube_diffusivity(diameter, ratio, count=20000, events=600):
    """Axial diffusion in a long tube with diffuse walls and gas collisions."""
    R, s = diameter / 2, 1 / np.sqrt(ratio)
    pos = np.zeros((count, 3))
    pos[:, 0] = R * np.sqrt(rng.random(count))
    v = s * rng.standard_normal((count, 3))
    clock = np.zeros(count)
    for _ in range(events):
        a = v[:, 0]**2 + v[:, 1]**2
        b = pos[:, 0] * v[:, 0] + pos[:, 1] * v[:, 1]
        c = np.maximum(R**2 - pos[:, 0]**2 - pos[:, 1]**2, 0)
        t_wall = (-b + np.sqrt(b**2 + a * c)) / a
        t_gas = rng.exponential(1 / speed_cap(ratio), count)
        wall = t_wall < t_gas
        t = np.minimum(t_wall, t_gas)
        pos += v * t[:, None]
        clock += t
        v, _hit = collide(v, ratio)
        k = np.flatnonzero(wall)
        ex, ey = pos[k, 0] / R, pos[k, 1] / R
        vn = rng.rayleigh(s, len(k))
        vt, vz = s * rng.standard_normal((2, len(k)))
        v[k] = np.column_stack((-vn * ex - vt * ey, -vn * ey + vt * ex, vz))
    return np.mean(pos[:, 2]**2) / (2 * np.mean(clock))


def transfer_cross_section(potential, energy):
    """Classical momentum-transfer cross-section, turning points as grid."""
    r = np.geomspace(8, 0.3, 2000)
    b2 = r**2 * (1 - potential(r) / energy)
    reached = (b2 <= np.minimum.accumulate(b2)) & (b2 >= 0)
    r, b2 = r[reached], b2[reached]
    th = (np.arange(80) + 0.5) * np.pi / 160
    u = np.cos(th)
    F = 1 - (b2 / r**2)[:, None] * u**2 - potential(r[:, None] / u) / energy
    integral = (np.sin(th) / np.sqrt(np.maximum(F, 1e-12))).sum(1) * np.pi / 160
    f = 1 - np.cos(np.pi - 2 * np.sqrt(b2) / r * integral)
    return np.pi * (np.sum((f[1:] + f[:-1]) / 2 * (b2[:-1] - b2[1:])) + 2 * b2[-1])


def lennard_jones_integral(t_star):
    """Diffusion collision integral relative to hard spheres."""
    x, w = roots_genlaguerre(24, 2.0)
    lj = lambda r: 4 * (r**-12 - r**-6)
    q = np.array([transfer_cross_section(lj, e * t_star) for e in x])
    return w @ q / (2 * np.pi)


# ---- inputs of the example (diameters, energies: rough typical values) ----
H, C, N, O, Al, Cl, Ti, Hf = 1.008, 12.011, 14.007, 15.999, 26.982, 35.45, 47.867, 178.49
m_n2, m_tma = 2 * N, Al + 3 * (C + 3 * H)
T, p_torr = 473.15, 1.0
d_tma, d_n2 = 0.59e-9, 0.37e-9
ratio = m_tma / m_n2
kT = const.k * T
torr = const.atm / 760
n = p_torr * torr / kT
s = (d_tma + d_n2) / 2
M_kg, m_kg = m_tma * const.atomic_mass, m_n2 * const.atomic_mass
mu_kg = M_kg * m_kg / (M_kg + m_kg)
cross = np.pi * s**2
vbar = np.sqrt(8 * kT / (np.pi * M_kg))
mfp = 1 / (n * cross * np.sqrt(1 + ratio))
D_el = mfp * vbar / 3
D_1 = 3 / (8 * n * s**2) * np.sqrt(kT / (2 * np.pi * mu_kg))
unit_D = np.sqrt(kT / m_kg) / (n * cross)

# ---- first order and converged theory from the collision operator ----
for r in (0.1, 1.0, ratio, 12.0):
    assert abs(operator_diffusivity(r, 1) / elementary(r) / factor(r) - 1) < 1e-9
assert abs(operator_diffusivity(ratio, 1) * unit_D / D_1 - 1) < 1e-9
full = operator_diffusivity(ratio, 10)
assert abs(operator_diffusivity(ratio, 6) / full - 1) < 1e-4
light = operator_diffusivity(1e-3, 12) / elementary(1e-3)
assert abs(light - 1) < 0.01   # finite basis converges slowly in this limit

# ---- collision rate, loss and persistence in sampled collisions ----
v0 = rng.standard_normal((600000, 3)) / np.sqrt(ratio)
v1, hit = collide(v0, ratio)
rate = hit.mean() * speed_cap(ratio)
mfp_sampled = np.linalg.norm(v0, axis=1).mean() / rate
assert abs(mfp_sampled * np.sqrt(1 + ratio) - 1) < 0.01
before, after = v0[hit], v1[hit]
persist_sampled = np.sum(before * after) / np.sum(before**2)
persist = 3 * ratio / (3 * ratio + 4)
assert abs(persist_sampled - persist) < 0.02
loss_sampled = np.mean(np.sum(before * (before - after), axis=1)) * ratio / 3
loss = 4 / 3 / (1 + ratio)
assert abs(loss_sampled - loss) < 0.02

# ---- simulation with true and with direction-randomising collisions ----
sim = simulated_diffusivity(ratio, 70)
assert abs(sim / full - 1) < 0.025          # about four standard errors
scrambled = simulated_diffusivity(ratio, 35, scramble=True)
rate_at = lambda v: np.sqrt(2 / np.pi) * np.exp(-v**2 / 2) + (v + 1 / v) * erf(v / np.sqrt(2))
maxwell = lambda v: np.sqrt(2 / np.pi) * ratio**1.5 * v**2 * np.exp(-ratio * v**2 / 2)
no_memory = quad(lambda v: maxwell(v) * v**2 / rate_at(v), 0, 12 / np.sqrt(ratio))[0] / 3
assert abs(scrambled / no_memory - 1) < 0.025

# ---- wall-limited diffusion: second moment and mean of chords, diameter 1 ----
def chord(th, ph, axial):
    un, uz = np.sin(th) * np.cos(ph), np.cos(th)
    length = un / (1 - uz**2)
    return np.sin(th) * un / np.pi * ((length * uz)**2 if axial else length)


z2, mean_chord = [dblquad(chord, -np.pi / 2, np.pi / 2, 0, np.pi, args=(k,))[0]
                  for k in (True, False)]
assert abs(z2 / (2 * mean_chord) - 1 / 3) < 1e-6


def in_hole(d, D_gas):
    return 1 / (3 / (d * vbar) + 1 / D_gas)


tube = []
for d in (10e-6, 100e-6):
    D_sim = tube_diffusivity(d * n * cross, ratio) * unit_D
    tube.append((d, D_sim, in_hole(d, D_1), in_hole(d, D_el)))
    assert abs(in_hole(d, D_1) / D_sim - 1) < 0.15   # interpolation, not a law
assert tube[1][3] / tube[1][1] < 0.7

# ---- neglected effects ----
inverse_square = lambda r: 1 / r**2
angle = lambda b2: np.pi * (1 - np.sqrt(b2 / (b2 + 1)))
reference = np.pi * quad(lambda b2: 1 - np.cos(angle(b2)), 0, 63, limit=200)[0]
assert abs(transfer_cross_section(inverse_square, 1.0) / reference - 1) < 0.01
x_tma = 0.05
self_hits = x_tma * d_tma**2 * np.sqrt(2) / ((1 - x_tma) * s**2 * np.sqrt(1 + ratio))
dH, dS = 85e3, 180.0


def dimer_share(temp):
    K = np.exp(-dH / (const.R * temp) + dS / const.R)      # bar
    p = x_tma * p_torr * torr / 1e5
    mono = 2 * p / (1 + np.sqrt(1 + 4 * p / K))
    return 1 - mono / p


# ---- output ----
cm2 = 1e4
print(f"Masses TMA, N2: {m_tma:.2f}, {m_n2:.2f} u; ratio M/m = {ratio:.3f}")
print(f"Temperature {T:.2f} K, pressure {p_torr:.1f} Torr")
print(f"Rough diameters TMA, N2: {d_tma*1e9:.2f}, {d_n2*1e9:.2f} nm; contact distance {s*1e9:.2f} nm")
print(f"Carrier density {n:.3e} m^-3")
print(f"TMA mean speed {vbar:.1f} m/s")
print(f"TMA mean free path {mfp*1e6:.1f} um")
print(f"Elementary diffusivity {D_el*cm2:.1f} cm2/s")
print(f"First-order diffusivity {D_1*cm2:.1f} cm2/s")
print(f"Prefactor 9 pi/32 = {9*np.pi/32:.4f}; factor for TMA = {factor(ratio):.3f}")
print(f"Factor if mean free path is 1/(sqrt2 n pi s^2): {factor(ratio)*np.sqrt(2/(1+ratio)):.2f}")
print(f"Converged hard-sphere diffusivity {full*unit_D*cm2:.1f} cm2/s")
print(f"Converged / first order = {full*unit_D/D_1:.4f}")
print(f"Simulated / converged diffusivity = {sim/full:.3f}")
print(f"Finite basis (lower bound) / elementary at M/m = 0.001: {light:.3f}; first order there: {factor(1e-3):.3f}")
print(f"Loss per collision: formula {loss:.3f}, sampled {loss_sampled:.3f}")
print(f"Persistence: formula {persist:.3f}, sampled {persist_sampled:.3f}")
print(f"Directions randomised: D / elementary = {no_memory/elementary(ratio):.3f} (quadrature), "
      f"{scrambled/elementary(ratio):.3f} (simulated)")
print(f"Gain from direction memory = {full/no_memory:.3f}")
for name, mass in (("H2O", 2*H+O), ("TMA", m_tma), ("TiCl4", Ti+4*Cl), ("HfCl4", Hf+4*Cl)):
    q = mass / m_n2
    print(f"{name} in N2: mass {mass:.1f} u, first-order factor {factor(q):.2f}, "
          f"converged {operator_diffusivity(q, 10)/elementary(q):.2f}")
L = 0.01
print(f"Time L^2/(2D) over 1 cm: elementary {L**2/(2*D_el)*1e3:.1f} ms, first order {L**2/(2*D_1)*1e3:.1f} ms")
print(f"Hole diameter where wall and gas diffusivities match: {3*D_1/vbar*1e6:.0f} um")
for d in (0.1e-6, 10e-6, 100e-6, 1000e-6):
    a, b = in_hole(d, D_el), in_hole(d, D_1)
    print(f"Hole {d*1e6:.1f} um, 1 Torr: D with elementary {a*cm2:.4g}, "
          f"with first order {b*cm2:.4g} cm2/s, ratio {b/a:.3f}")
a, b = in_hole(1e-6, D_el / 760), in_hole(1e-6, D_1 / 760)
print(f"Hole 1 um, 760 Torr: D with elementary {a*cm2:.4f}, "
      f"with first order {b*cm2:.4f} cm2/s, ratio {b/a:.3f}")
for d, D_sim, good, bad in tube:
    print(f"Tube simulation {d*1e6:.0f} um: D = {D_sim*cm2:.2f} cm2/s; interpolation error "
          f"{100*(good/D_sim-1):+.1f}% (first order), {100*(bad/D_sim-1):+.1f}% (elementary)")
print(f"TMA-TMA to TMA-N2 collision rate at mole fraction {x_tma:.2f}: {self_hits:.3f}")
for well in (100, 200, 300):
    print(f"Lennard-Jones potential, rough well depth {well} K: D / hard-sphere D = {1/lennard_jones_integral(T/well):.3f}")
print(f"Rough dimer dissociation enthalpy {dH/1e3:.0f} kJ/mol, entropy {dS:.0f} J/(mol K)")
print(f"Dimer share of TMA molecules in gas: {dimer_share(T):.1e} at {T:.0f} K, {dimer_share(298.15):.2f} at 298 K")
print(f"First-order factor for the dimer = {factor(2*ratio):.2f}")
print("checks complete")
```

It prints:

```
Masses TMA, N2: 72.09, 28.01 u; ratio M/m = 2.573
Temperature 473.15 K, pressure 1.0 Torr
Rough diameters TMA, N2: 0.59, 0.37 nm; contact distance 0.48 nm
Carrier density 2.041e+22 m^-3
TMA mean speed 372.8 m/s
TMA mean free path 35.8 um
Elementary diffusivity 44.5 cm2/s
First-order diffusivity 140.5 cm2/s
Prefactor 9 pi/32 = 0.8836; factor for TMA = 3.157
Factor if mean free path is 1/(sqrt2 n pi s^2): 2.36
Converged hard-sphere diffusivity 141.1 cm2/s
Converged / first order = 1.0041
Simulated / converged diffusivity = 0.986
Finite basis (lower bound) / elementary at M/m = 0.001: 0.999; first order there: 0.884
Loss per collision: formula 0.373, sampled 0.374
Persistence: formula 0.659, sampled 0.658
Directions randomised: D / elementary = 1.094 (quadrature), 1.088 (simulated)
Gain from direction memory = 2.898
H2O in N2: mass 18.0 u, first-order factor 1.45, converged 1.50
TMA in N2: mass 72.1 u, first-order factor 3.16, converged 3.17
TiCl4 in N2: mass 189.7 u, first-order factor 6.87, converged 6.87
HfCl4 in N2: mass 320.3 u, first-order factor 10.99, converged 10.99
Time L^2/(2D) over 1 cm: elementary 11.2 ms, first order 3.6 ms
Hole diameter where wall and gas diffusivities match: 113 um
Hole 0.1 um, 1 Torr: D with elementary 0.1239, with first order 0.1242 cm2/s, ratio 1.002
Hole 10.0 um, 1 Torr: D with elementary 9.714, with first order 11.42 cm2/s, ratio 1.175
Hole 100.0 um, 1 Torr: D with elementary 32.77, with first order 65.94 cm2/s, ratio 2.012
Hole 1000.0 um, 1 Torr: D with elementary 42.96, with first order 126.2 cm2/s, ratio 2.938
Hole 1 um, 760 Torr: D with elementary 0.0559, with first order 0.1609 cm2/s, ratio 2.878
Tube simulation 10 um: D = 10.67 cm2/s; interpolation error +7.0% (first order), -9.0% (elementary)
Tube simulation 100 um: D = 64.88 cm2/s; interpolation error +1.6% (first order), -49.5% (elementary)
TMA-TMA to TMA-N2 collision rate at mole fraction 0.05: 0.059
Lennard-Jones potential, rough well depth 100 K: D / hard-sphere D = 1.172
Lennard-Jones potential, rough well depth 200 K: D / hard-sphere D = 0.983
Lennard-Jones potential, rough well depth 300 K: D / hard-sphere D = 0.849
Rough dimer dissociation enthalpy 85 kJ/mol, entropy 180 J/(mol K)
Dimer share of TMA molecules in gas: 6.4e-05 at 473 K, 0.80 at 298 K
First-order factor for the dimer = 5.43
checks complete
```
